\section*{The average electronic gap of silica from the Penn relation}

\section*{Question}

Silica has an electronic permittivity of 2.13, and the plasmon energy of its valence electrons is 22 eV. What average gap does the simple Penn relation assign to it, how does that energy scale with the two inputs, and how can it be reconciled with an optical gap of roughly 9 eV?

\section*{Answer}

\subsection*{The relation and its number}

The electronic permittivity $\varepsilon$ is the relative permittivity with the ions held fixed, at a frequency far below the onset of electronic absorption. It is not the full static permittivity of an interlayer dielectric, which also contains the displacement of the ions. The medium is taken to be isotropic, insulating and linear in the field.

The simplest model gives every valence electron the same natural frequency $\omega_g$. Let $n$ be the density of these electrons, $F$ the average electric field in the medium and $x$ the displacement of an electron of charge $-e$. With time dependence $e^{-i\omega t}$, the equation of motion $m\ddot x=-m\omega_g^2x-eF$ becomes
\begin{equation}
-m\omega^2x=-m\omega_g^2x-eF
\quad\Rightarrow\quad
x=-\frac{eF}{m(\omega_g^2-\omega^2)} .
\end{equation}
The polarization is $P=-nex$, and the two minus signs cancel. Since $\varepsilon=1+P/(\varepsilon_0F)$,
\begin{equation}
\varepsilon(\omega)=1+\frac{\omega_p^2}{\omega_g^2-\omega^2},
\qquad \omega_p^2=\frac{ne^2}{\varepsilon_0m}.
\label{osc}
\end{equation}
If the field acting on an electron is $F+LP/\varepsilon_0$ with a constant $L$, the extra force is $-eLP/\varepsilon_0=+m L\omega_p^2x$. It lowers the squared natural frequency by $L\omega_p^2$ and leaves the form of (\ref{osc}) intact. Thus $\omega_g$ belongs to the medium, not to an isolated electron.

With $E_p=\hbar\omega_p$ and $E_g=\hbar\omega_g$, the limit $\omega\to0$ is the simple Penn relation, in which the numerical prefactor of the squared ratio is one:
\begin{equation}
\varepsilon=1+\left(\frac{E_p}{E_g}\right)^2
\quad\Rightarrow\quad
E_g=\frac{E_p}{\sqrt{\varepsilon-1}} .
\label{penn}
\end{equation}
The positive root is taken because $E_g$ is an energy of excitation. For silica,
\begin{equation}
E_g=\frac{22\ \mathrm{eV}}{\sqrt{1.13}}
=\frac{22\ \mathrm{eV}}{1.063}=20.7\ \mathrm{eV}
=3.32\times10^{-18}\ \mathrm{J}.
\end{equation}
The average gap is therefore near 21 eV, about 2.3 times the rough optical gap.

The value of 22 eV can be compared with the electron density. An SiO$_2$ unit has 16 valence electrons, four from silicon and six from each oxygen. With a rough density $\rho=2.2$ g/cm$^3$ and molar mass $M=60.083$ g/mol,
\begin{equation}
n=\frac{16\,\rho N_A}{M}=3.53\times10^{29}\ \mathrm{m^{-3}},
\qquad
\hbar\sqrt{\frac{ne^2}{\varepsilon_0m}}=22.1\ \mathrm{eV}.
\end{equation}
The given plasmon energy is thus the free-electron value for all 16 valence electrons, which is the quantity that (\ref{penn}) requires.

\subsection*{What is being averaged}

Real silica absorbs over a broad range of energies. The meaning of $E_g$ for such a spectrum follows from two sum rules. Write $\chi(E)=\varepsilon(E)-1$ and $\varepsilon_2=\mathrm{Im}\,\varepsilon$, where $E=\hbar\omega$. The response is causal, so $\chi$ is analytic in the upper half of the complex energy plane. In an insulator it is finite at $E=0$, and there it is real.

At energies far above the valence transitions the binding forces are negligible. Setting $\omega_g=0$ in the equation of motion gives $\chi\to-E_p^2/E^2$. This limit treats the valence electrons as a separate system with its own oscillator strength; core excitations are left out.

For the first sum rule, integrate $\chi(z)/z$ along the real axis, pass above the pole at zero on a small semicircle, and close the path by a large semicircle in the upper half-plane. The large arc contributes nothing, since the integrand falls as $z^{-3}$. The small semicircle is traversed clockwise and contributes $-i\pi\chi(0)$. No singularity is enclosed, so
\begin{equation}
\mathcal P\!\int_{-\infty}^{\infty}\frac{\chi(E)}{E}\,dE-i\pi\chi(0)=0 .
\end{equation}
The imaginary part is $\int_{-\infty}^{\infty}(\varepsilon_2/E)\,dE=\pi\chi(0)$. Because $\varepsilon_2$ is odd in $E$, the integrand is even, and half the range gives half the value:
\begin{equation}
\varepsilon-1=\frac{2}{\pi}\int_0^\infty\frac{\varepsilon_2(E)}{E}\,dE .
\label{static}
\end{equation}

For the second, integrate $z\chi(z)$ over the real axis and the same large semicircle. On the arc the integrand is $-E_p^2/z$, and $\int dz/z=i\pi$ for a counter-clockwise half turn. Hence
\begin{equation}
\int_{-\infty}^{\infty}E\chi(E)\,dE-i\pi E_p^2=0 .
\end{equation}
Taking the imaginary part and again halving the range of an even integrand,
\begin{equation}
E_p^2=\frac{2}{\pi}\int_0^\infty E\,\varepsilon_2(E)\,dE .
\label{fsum}
\end{equation}
Dividing (\ref{fsum}) by (\ref{static}) and using (\ref{penn}) as the definition of $E_g$ gives
\begin{equation}
E_g^2=\frac{E_p^2}{\varepsilon-1}
=\frac{\displaystyle\int_0^\infty E^2\,\frac{\varepsilon_2}{E}\,dE}
{\displaystyle\int_0^\infty\frac{\varepsilon_2}{E}\,dE}.
\label{mean}
\end{equation}
The Penn gap is the root mean square absorption energy of the medium, each energy being weighted by its contribution to the electronic $\varepsilon-1$. This no longer depends on the single-oscillator model. A test with three damped oscillators confirms it: direct quadrature of (\ref{mean}) and the Penn formula with the static permittivity 2.80 both give 16.40 eV.

\subsection*{Why it cannot lie below the optical gap}

Let absorption begin at $E_{\rm opt}$, so that $\varepsilon_2=0$ for $0<E<E_{\rm opt}$. Subtracting the constant $E_{\rm opt}^2$ from the mean in (\ref{mean}) gives
\begin{equation}
E_g^2-E_{\rm opt}^2=
\frac{\displaystyle\int_{E_{\rm opt}}^\infty(E^2-E_{\rm opt}^2)\frac{\varepsilon_2}{E}\,dE}
{\displaystyle\int_{E_{\rm opt}}^\infty\frac{\varepsilon_2}{E}\,dE}\ \ge 0 .
\end{equation}
In a medium in equilibrium $\varepsilon_2\ge0$ at positive energy, so neither integrand is negative. Equality requires all the strength to sit at the threshold. The optical gap marks where absorption starts, whereas the Penn gap records where the strength lies, and a large ratio between them means that most of the oscillator strength, the integrand $E\varepsilon_2$ of (\ref{fsum}), lies well above the edge. If a share $q$ of this strength lies below an energy $E_1$, that share alone contributes at least $qE_p^2/E_1^2$ to $\varepsilon-1=E_p^2/E_g^2$, so $q\le(E_1/E_g)^2$. With $E_g=20.7$ eV, at most 43\% of the strength can lie below 13.5 eV.

The same inequality bounds the permittivity from above:
\begin{equation}
\varepsilon\le1+\left(\frac{E_p}{E_{\rm opt}}\right)^2
=1+\left(\frac{22}{9}\right)^2\approx7.0 .
\end{equation}
This is a bound, not an estimate. Using it as an estimate would replace the susceptibility 1.13 by about 6.0, too large by the factor $(E_g/E_{\rm opt})^2=2.30^2\approx5.3$.

\subsection*{The same average in quantum mechanics}

For independent electrons the two sums can be traced to individual transitions. Use atomic units and consider one electron in a one-dimensional well, with Hamiltonian $H=p^2/2+V(x)$, states $|j\rangle$ and energies $\epsilon_j$. Write $x_{j0}=\langle j|x|0\rangle$ and $\Delta_j=\epsilon_j-\epsilon_0$. The potential commutes with $x$, so $[H,x]=-ip$ and $[x,[H,x]]=-i[x,p]=1$. The expectation value of the double commutator in the state $|0\rangle$ is
\begin{align}
1&=\langle0|\,2xHx-x^2H-Hx^2\,|0\rangle \nonumber\\
&=2\langle0|xHx|0\rangle-2\epsilon_0\langle0|x^2|0\rangle
=\sum_j2\Delta_j|x_{j0}|^2 ,
\end{align}
where the last step inserts a complete set of states. The terms $f_j=2\Delta_j|x_{j0}|^2$ are the oscillator strengths, and they add to one.

A static field $F$ adds $Fx$ to the energy of the electron. The part of the level shift that is quadratic in $F$ is $-F^2\sum_{j\ne0}|x_{j0}|^2/\Delta_j$. Setting this equal to $-\alpha F^2/2$ defines the polarizability:
\begin{equation}
\alpha=2\sum_{j\ne0}\frac{|x_{j0}|^2}{\Delta_j}
=\sum_{j\ne0}\frac{f_j}{\Delta_j^2}.
\end{equation}
For $N$ independent electrons these sums are added over the occupied states. A transition between two occupied states appears once upward and once downward. Its strength changes sign with $\Delta$, so the two entries cancel in both sums. What remains are transitions from occupied to empty states, with $\sum f=N$ and $\alpha=\sum f/\Delta^2$. Therefore
\begin{equation}
\frac{N}{\alpha}=\frac{\sum f}{\sum f/\Delta^2}
\end{equation}
is the mean of $\Delta^2$ with weight $f/\Delta^2$, which has the same form as (\ref{mean}). The two averages need not be equal in a solid: there the field of the other polarized electrons can shift the absorption energies, as the constant $L$ did in the oscillator model, and $E_g$ includes this shift.

Two wells with four electrons each, filling the two lowest levels, show both sides of the inequality. In a Gaussian well the polarizability found from the dipole induced by a finite field is 5.500 atomic units. The average energy is then $\sqrt{4/5.500}=0.8528$ hartree, above the lowest transition at 0.8025 hartree. In a harmonic well the position operator connects neighbouring levels only, so every permitted transition to an empty level has the same energy. The average and the lowest transition are then both 1.000 hartree, the case of equality. The excess in the Gaussian well is only about 6\%, so the large ratio in silica is a property of its spectrum and not a general consequence of the sum rules.

\subsection*{A spectrum with a 9 eV edge and a 21 eV average}

A simple model spectrum shows that the two energies can coexist. Take
\begin{equation}
\varepsilon_2(E)=A\,s\,e^{-s/w},\qquad s=E-E_{\rm opt}\ge0,
\end{equation}
and zero below the edge. Its amplitude $A$ and decay energy $w$ are fixed by the two sum rules. The strength integral is elementary, since $\int_0^\infty s\,e^{-s/w}ds=w^2$ and $\int_0^\infty s^2e^{-s/w}ds=2w^3$:
\begin{equation}
E_p^2=\frac{2A}{\pi}\int_0^\infty s(s+E_{\rm opt})e^{-s/w}ds
=\frac{2A}{\pi}\,w^2(E_{\rm opt}+2w).
\label{modelsum}
\end{equation}
The static integral (\ref{static}) is evaluated numerically. Requiring $E_g=20.7$ eV gives $w=6.65$ eV, and $\varepsilon=2.13$ then gives $A=0.770$ eV$^{-1}$. Inserting these in (\ref{modelsum}) returns $E_p=22.0$ eV.

The maximum of $\varepsilon_2$ follows from $d(se^{-s/w})/ds=(1-s/w)e^{-s/w}=0$, so it lies at $E_{\rm opt}+w=15.65$ eV. This is below the Penn gap: the spectrum is asymmetric, and its long tail towards high energy raises the average above the position of the maximum. Transitions below 20.7 eV supply about 67\% of $\varepsilon-1$, so the Penn gap is not the median energy of the static response either. The first electronvolt above the edge supplies about 2\%. In this model the strength within that first electronvolt could be rearranged with an effect below 0.01 on the permittivity. Larger changes matter: moving the whole spectrum by 1 eV at fixed $E_p$ changes $\varepsilon$ by about 0.1, and a narrow line at 10.4 eV holding 2\% of the strength raises it by about 0.07.

The spectrum is illustrative. It proves that the numbers are compatible, but it is not the absorption spectrum of silica, and its shares of 67\% and 2\% should not be assigned to the material.

\subsection*{Scaling with the inputs}

Taking the logarithm of (\ref{penn}) gives $\ln E_g=\ln E_p-\tfrac12\ln(\varepsilon-1)$, and differentiation yields
\begin{equation}
\frac{dE_g}{E_g}=\frac{dE_p}{E_p}-\frac{d\varepsilon}{2(\varepsilon-1)} .
\end{equation}
The gap is proportional to the plasmon energy: one additional electronvolt in $E_p$ raises $E_g$ by 0.94 eV. A rise of 0.05 in the permittivity lowers it by
\begin{equation}
\frac{20.7\ \mathrm{eV}\times0.05}{2\times1.13}=0.46\ \mathrm{eV}
\end{equation}
to first order. Direct evaluation gives 21.2 eV at $\varepsilon=2.08$ and 20.3 eV at $\varepsilon=2.18$. Changes of this size in the inputs do not approach the distance of about 12 eV to the optical gap. The value 2.13 is the squared refractive index in the visible; the electronic part extrapolated to zero frequency is about 2.10, which gives 20.9 eV. The dispersion of the index weights the lower transitions more strongly and corresponds to an energy near 14 eV, so a single oscillator at 20.7 eV does not describe it.

At fixed electron density, $E_g$ grows without limit as $\varepsilon\to1$: electrons that hardly respond must be stiffly bound. Diluting the material is a different limit, because it lowers $E_p^2$ and $\varepsilon-1$ together. This matters for porous dielectrics. Let dense layers of permittivity $\varepsilon$ fill a fraction $\phi$ of the volume, with empty space between them. The layers are thick compared with atoms and thin compared with the wavelength. The mean electron density is $\phi n$, so $E_p^2$ becomes $\phi E_p^2$.

For a field along the layers, $F$ is the same in both parts and the displacement fields average. The susceptibility becomes $\phi(\varepsilon-1)$, and
\begin{equation}
E_{g,\parallel}^2=\frac{\phi E_p^2}{\phi(\varepsilon-1)}=E_g^2 .
\end{equation}
The porosity cancels. For a field across the layers, the displacement field is common and the fields average, so $1/\varepsilon_\perp=\phi/\varepsilon+1-\phi$. With $u=1-1/\varepsilon$ this reads $1/\varepsilon_\perp=1-\phi u$, hence $\varepsilon_\perp-1=\phi u/(1-\phi u)$ and
\begin{equation}
E_{g,\perp}^2=\frac{\phi E_p^2(1-\phi u)}{\phi u}
=\frac{E_p^2}{u}-\phi E_p^2
=E_g^2+(1-\phi)E_p^2 .
\end{equation}
The last step uses $1/u=\varepsilon/(\varepsilon-1)=1+1/(\varepsilon-1)$. As $\phi\to0$ this average rises to $\sqrt{E_g^2+E_p^2}=30.2$ eV, although the bonds in the solid are unchanged. The increase comes from the charges on the layer surfaces, whose field opposes the displacement of the electrons. A Penn gap extracted from a porous film therefore depends on the pore geometry as well as on the chemistry.

\subsection*{Which plasmon energy, and which prefactor}

The term ``plasmon energy'' can also denote the peak of the energy-loss function $-\mathrm{Im}(1/\varepsilon)$. For a weakly damped single oscillator this peak lies where $\varepsilon(E)=0$. Equation (\ref{osc}) then gives $E_g^2-E^2+E_p^2=0$, so the peak energy is
\begin{equation}
E_L=\sqrt{E_p^2+E_g^2}.
\end{equation}
With $E_p=22$ eV and $E_g=20.7$ eV it is 30.2 eV, and a scan of the loss function finds the same value. In this one-oscillator model the free-electron plasmon energy and the loss peak are thus distinct. For a broad spectrum the position of the loss peak depends on how the strength is distributed; the model spectrum above has a broad loss peak near 33 eV.

If 22 eV were instead the loss peak of a single oscillator, the static relation would read $\varepsilon=(E_g^2+E_p^2)/E_g^2=E_L^2/E_g^2$, and
\begin{equation}
E_g=\frac{E_L}{\sqrt{\varepsilon}}
=\frac{22\ \mathrm{eV}}{\sqrt{2.13}}=15.1\ \mathrm{eV}.
\end{equation}
The corresponding $E_p$ would be 16.0 eV. Since $E_p^2$ is proportional to the electron density, this is only $(16.0/22)^2\approx0.53$ of the strength of the 16 valence electrons. Within the one-oscillator model the density therefore supports the first reading and the result near 21 eV. The measured loss peak of silica also lies near 22 eV, so neither the single oscillator nor the model spectrum reproduces the real loss function. What justifies using 22 eV in (\ref{penn}) is its agreement with the free-electron value. Both readings lie well above 9 eV. Neither 30.2 eV nor 15.1 eV is a prediction for real silica, whose strength is spread over many energies.

A more detailed band model may place a prefactor $S$ in front of the squared ratio:
\begin{equation}
\varepsilon=1+S\left(\frac{E_p}{E_g}\right)^2
\quad\Rightarrow\quad
E_g=\sqrt S\,\frac{E_p}{\sqrt{\varepsilon-1}} .
\end{equation}
To bring $E_g$ down to 9 eV one would need $S=(9/20.7)^2\approx0.19$. A moderate correction to unity cannot remove the difference, because $S$ enters through its square root. For $S\ne1$, moreover, $E_g$ is a parameter of the chosen band model and no longer the spectral average (\ref{mean}), so the inequality derived above does not apply to it.

\subsection*{Where the estimate stops}

The relation needs an insulator. In a metal $\chi$ diverges at zero frequency, and the step leading to (\ref{static}) fails. It also needs the electronic permittivity: including the ionic response would raise $\varepsilon-1$ and lower the apparent gap, although no electronic transition had moved.

The separation of valence from core electrons is an approximation. The exclusion principle bars transitions from the core to filled valence levels, and this moves some oscillator strength to the valence electrons; the shift is neglected here. A local-density estimate for an SiO$_2$ molecule puts it at about 0.6 electrons on top of the 16, which would raise $E_g$ by about 0.4 eV. If core electrons are counted in $E_p$ while the total $\varepsilon$ is kept, the average rises, because their transitions carry much strength at high energy. The value near 21 eV is thus an average over valence transitions. It sets the scale of the electronic polarizability; it gives neither the onset of absorption nor the energy needed to create a free electron and hole. The numerical output lists the main values.

\section*{Computed results}
\begin{verbatim}
INPUTS
plasmon energy, given: 22.0 eV
electronic permittivity, given: 2.13
optical gap, rough: 9 eV
density, rough: 2.2 g/cm^3
molar mass of SiO2: 60.083 g/mol
valence electrons per SiO2: 16
PENN ESTIMATE
valence electron density: 3.528e+29 m^-3
plasmon energy from density: 22.06 eV
permittivity minus one: 1.13
square root of that: 1.0630
average (Penn) gap: 20.70 eV
average gap: 3.316e-18 J
average gap / optical gap: 2.30
permittivity if optical gap is inserted: 6.98
prefactor needed for Eg = optical gap: 0.189
SENSITIVITY
Eg at permittivity 2.08: 21.17 eV
Eg at permittivity 2.18: 20.25 eV
linear shift of Eg for a 0.05 change: 0.46 eV
rise of Eg per 1 eV of plasmon energy: 0.94 eV
LOSS-PEAK READING, ONE OSCILLATOR
loss peak for Ep = 22 eV, formula: 30.20 eV
loss peak for Ep = 22 eV, scanned: 30.20 eV
Eg if 22 eV is the loss peak: 15.07 eV
Ep if 22 eV is the loss peak: 16.02 eV
BROAD TEST SPECTRUM, THREE OSCILLATORS
static permittivity: 2.7987
rms energy by quadrature: 16.404 eV
Penn gap from static value: 16.404 eV
QUANTUM WELLS, ATOMIC UNITS
anharmonic: electrons 4, sum of strengths 4.000000
anharmonic: polarizability, transitions 5.49966 a.u.
anharmonic: polarizability, finite field 5.49966 a.u.
anharmonic: average energy 0.8528 hartree
anharmonic: lowest transition 0.8025 hartree
harmonic: electrons 4, sum of strengths 4.000000
harmonic: polarizability, transitions 4.00000 a.u.
harmonic: polarizability, finite field 4.00000 a.u.
harmonic: average energy 1.0000 hartree
harmonic: lowest transition 1.0000 hartree
ILLUSTRATIVE SPECTRUM WITH THRESHOLD AT 9 eV
decay energy w: 6.65 eV
amplitude of eps2: 0.7698 per eV
absorption peak: 15.65 eV
plasmon energy from its strength: 22.00 eV
share of eps-1 from first 1 eV: 2.03 %
share of eps-1 from below Eg: 67.4 %
\end{verbatim}
